Equal hop barriers in kinetic Monte Carlo erase dopant-vacancy binding

An oxygen vacancy wandering through doped HfO₂ can lower its energy by sitting beside a trivalent dopant, though some large dopants may favour a site one shell further out. Take a dopant that binds the vacancy at the nearest sites. If this binding is well above kT and the dopants are not too sparse, the vacancy should spend much of an anneal in dopant-vacancy pairs. Suppose a kinetic Monte Carlo model stores this binding energy but gives every hop the same barrier, on the grounds that a barrier affects only speed. Does the vacancy still find its pairs, given enough time?

It does not. The stored binding energy never enters the motion, and the long-time result is that of a crystal without binding. A small cell shows this in numbers.

**The cell and its energies**

Take HfO₂ in the idealised cubic fluorite structure. Its anion sites form a simple cubic lattice of spacing a = 0.254 nm. A periodic cube with eight anion sites along each edge has N = 512 anion sites and an edge of 2.032 nm. It holds two fixed dopants, each with effective charge −1, and one vacancy of charge +2, so it is neutral. The dopants are far enough apart that their first two shells of anion sites do not overlap.

Energies are measured from a vacancy outside these shells:

E₁ = −0.45 eV on the 16 nearest-shell sites,
E₂ = −0.20 eV on the 48 second-shell sites,
E = 0 on the remaining 448 sites.

A vacancy on a nearest-shell site is called paired. The free migration barrier is E_m = 0.70 eV, the attempt frequency is ν = 10¹³ s⁻¹ for every hop, and the anneal lasts 60 s at T = 873 K, where kT = 0.07523 eV. These are rough, plausible model inputs, not computed or measured properties of one dopant.

Let k_ij be the rate from site i to a neighbouring site j, and p_i(t) the probability of finding the vacancy at i. Gain minus loss gives the master equation

dp_i/dt = Σ_j (p_j k_ji − p_i k_ij).

Long-time probabilities are fractions of time, not fractions of hop events.

**The counter-example: one barrier for all hops**

With equal barriers, each hop has the rate

k_ij = k_ji = k₀ = ν exp(−E_m/kT) = 9.10 × 10⁸ s⁻¹.

The master equation becomes

dp_i/dt = k₀ Σ_j (p_j − p_i),

which vanishes for p_i = 1/N. To see that nothing else can be stationary, multiply by p_i and sum over i. Each bond appears twice in the double sum, once from each end. Averaging the two contributions gives

½[p_i(p_j − p_i) + p_j(p_i − p_j)] = −½(p_i − p_j)²,

and therefore

d/dt (½ Σ_i p_i²) = −½ k₀ Σ_ij (p_i − p_j)²,

where the sum runs over ordered neighbour pairs. In a stationary state the left side is zero, so neighbouring probabilities are equal. The lattice is connected, so all probabilities are equal. The paired fraction is then

P_equal = 16/512 = 0.03125.

No binding energy appears here. Nor does E_m: changing the common barrier rescales time and leaves the final state as it was.

The Boltzmann distribution for the stated energies is

π_i = exp(−E_i/kT)/Z, Z = Σ_i exp(−E_i/kT).

The weights are exp(0.45/0.07523) = 396.1 for a nearest-shell site and exp(0.20/0.07523) = 14.28 for a second-shell site. Hence

Z = 16 × 396.12 + 48 × 14.275 + 448 = 7471,

P_pair = 16 × 396.12/7471.1 = 0.848.

The vacancy should be paired for 85 % of the time. Equal barriers make that 3.1 %, too small by a factor of 27.

**In what sense is detailed balance violated?**

Detailed balance always refers to a distribution: it says that under that distribution the flows along each bond cancel. For equal barriers,

(1/N)k_ij = (1/N)k_ji,

so detailed balance does hold for the uniform distribution. The simulation settles into a state without circulating currents, and a search for such currents would not reveal the fault.

What fails is detailed balance for the Boltzmann distribution of the energies assigned to the model. That would require

π_i k_ij = π_j k_ji, or k_ij/k_ji = exp[−(E_j − E_i)/kT].

Equal barriers make the ratio 1, which is right only for E_i = E_j.

The consequence is visible if the cell starts in the correct equilibrium. Each nearest-shell site has three bonds within its shell and three leading to the second shell, so 16 × 3 = 48 bonds leave the pair region. Initially,

outflow/inflow = 48k₀π₁/(48k₀π₂) = exp[(E₂ − E₁)/kT] = exp(0.25/0.07523) = 27.7.

Pairs break up about 28 times as fast as they form, in a state that ought to be at rest.

This has a thermodynamic cost. The free energy of a distribution is

F = Σ_i p_i E_i + kT Σ_i p_i ln p_i.

For the Boltzmann state, ln π_i = −E_i/kT − ln Z, so the energy terms cancel and F = −kT ln Z. For the uniform state, F = Ē − kT ln N, where Ē is the plain average of the site energies:

Ē = −(16 × 0.45 + 48 × 0.20)/512 = −0.0328 eV.

The relaxation from Boltzmann to uniform thus changes F by

ΔF = Ē + kT ln(Z/N) = −0.0328 + 0.07523 ln(7471.1/512) = +0.169 eV.

A system in contact with a heat bath at one temperature, with no external drive, cannot raise its free energy. Here the mean energy rises by 0.367 eV, while the entropy gain pays for 0.198 eV of it. The rest has no physical source.

**The correct general statement**

A hop and its reverse pass over the same saddle point. It is the saddle energy that both directions share; the barrier, measured from the starting site, generally differs.

Consider a finite connected set of sites with hops allowed both ways along each bond. The Boltzmann distribution satisfies detailed balance if and only if the rates can be written as

k_ij = ν exp[−(S_ij − E_i)/kT], with S_ij = S_ji.

Every initial distribution then tends to the Boltzmann distribution, and F never rises on the way.

Proof. First assume this form. Then

π_i k_ij = (ν/Z) exp(−S_ij/kT) ≡ w_ij.

The starting energy has cancelled. Since S_ij is symmetric, w_ij = w_ji, which is detailed balance.

Conversely, assume detailed balance and define S_ij = E_i − kT ln(k_ij/ν). This reproduces the rate. Moreover,

S_ij − S_ji = E_i − E_j − kT ln(k_ij/k_ji) = 0,

because detailed balance gives ln(k_ij/k_ji) = (E_i − E_j)/kT. The saddle energy is symmetric, as required.

For the approach to equilibrium, put x_i = p_i/π_i. The master equation becomes

dp_i/dt = Σ_j w_ij(x_j − x_i).

Multiply by x_i, sum, and average the two ends of each bond as before:

d/dt (½ Σ_i p_i²/π_i) = −½ Σ_ij w_ij(x_i − x_j)² ≤ 0.

The right side vanishes only if x_i is the same on all sites, and normalisation makes that constant 1. The symmetry of w_ij also makes the rate matrix symmetric in the variables p_i/√π_i. Its modes therefore decay with real rates, and by the last equation only the Boltzmann mode has rate zero. All others die out.

For the free energy, insert E_i = −kT ln π_i − kT ln Z:

F = −kT ln Z + kT Σ_i p_i ln x_i.

In the time derivative, the term from differentiating the logarithm is kT Σ_i dp_i/dt = 0, since probability is conserved. What remains is

dF/dt = kT Σ_i (dp_i/dt) ln x_i = −½kT Σ_ij w_ij(x_i − x_j)(ln x_i − ln x_j) ≤ 0.

The two brackets have the same sign because the logarithm is increasing. This completes the proof.

Equal barriers now fail visibly. Seen from i, the saddle lies at E_i + E_m; seen from j, it lies at E_j + E_m. Unless E_i = E_j, these are two different saddles for one path.

The statement has conditions. If vibrational entropies differ between sites, E_i must be replaced by a site free energy, and the two directions may then have different prefactors. If a steady field drives a current around a periodic cell, no single-valued site energy describes the drive, and the proof does not apply.

**Two correct rules with different speeds**

The theorem fixes the ratio of each pair of opposite rates, not their size. Two choices of saddle illustrate the freedom that remains.

The midpoint rule puts the saddle at E_m above the mean of its end energies:

S_ij = E_m + (E_i + E_j)/2, barrier = E_m + (E_j − E_i)/2.

It needs E_m > |E_j − E_i|/2, so that the saddle lies above both ends. The largest step here is 0.25 eV, so the condition holds.

The constant-saddle rule sets S_ij = E_m everywhere, so the barrier is E_m − E_i. A constant saddle level is a legitimate model; a constant barrier on unequal sites is not.

Both rules give P_pair = 0.848. As a separate check, 3000 simulated trajectories per rule gave paired fractions of 0.8484 for the midpoint rule and 0.0313 for equal barriers.

The length of one visit to the pair shell does depend on the rule. From any nearest-shell site the total exit rate is 3k_out, and hops within the shell do not alter it. The mean visit therefore lasts

τ = 1/(3k_out).

For equal barriers, τ = 1/(3 × 9.098 × 10⁸ s⁻¹) = 0.366 ns. The midpoint exit barrier is 0.70 + 0.25/2 = 0.825 eV, giving 1.93 ns. For the constant saddle it is 0.70 + 0.45 = 1.15 eV, giving 145 ns.

How can visits of such different lengths yield the same paired fraction? Let τ_out be the mean time between visits. Over many visits P_pair = τ/(τ + τ_out), so

τ_out = τ(1 − P_pair)/P_pair.

This is 0.35 ns for the midpoint rule and 26 ns for the constant saddle. Exit and return slow down together. A visit is thus not the lifetime of a pair against complete separation, since a vacancy in the second shell may soon step back.

**Long-range diffusion**

In this cell, trapping also slows transport. Let Δx_ij be the displacement along x in a hop, and seek a periodic function f_i that satisfies, at every site,

Σ_j k_ij(Δx_ij + f_j − f_i) = 0.

A solution exists if the mean drift Σ_ij π_i k_ij Δx_ij vanishes. It does, because π_i k_ij is symmetric and Δx_ij changes sign on reversal.

Now follow x + f instead of x. Its mean change is zero from every site, so its increments at different times are uncorrelated and their mean squares add. Since f is bounded, it does not affect the long-time growth of the mean square displacement, 2Dt. Hence

D = ½ Σ_ij π_i k_ij(Δx_ij + f_j − f_i)².

For equal barriers, π_i is replaced by 1/N. Opposite hops cancel in the drift, so f = 0. Two of the six hops move along x, giving

D₀ = ½(k₀a² + k₀a²) = k₀a² = 5.87 × 10⁻⁷ cm²/s.

With a constant saddle, all six rates out of a site equal k₀ exp(E_i/kT). Again f = 0, and

D = a²k₀ Σ_i π_i exp(E_i/kT) = D₀N/Z = 0.0685D₀ = 4.02 × 10⁻⁸ cm²/s.

In the last sum the Boltzmann factors cancel, leaving 1/Z from each of the N sites.

Under the midpoint rule, rates from one site differ with direction, and f must be found numerically. The result is D = 0.105D₀ = 6.15 × 10⁻⁸ cm²/s. The trajectories gave 1.028D₀ for equal barriers and 0.108D₀ for the midpoint rule, both about 3 % above the calculated values. For Gaussian displacements, 3000 trajectories have a relative standard error of √[2/(3 × 3000)] = 1.5 %, so the deviations are about two standard errors.

One could refit the common barrier to the midpoint diffusivity:

E_refit = 0.70 + 0.07523 ln(1/0.10474) = 0.870 eV.

This reproduces one number, at one temperature and one dopant content. The paired fraction stays at 3.1 %, because no common barrier can change it.

**When the error is small, and when it is largest**

For energy differences much smaller than kT, expand numerator and denominator of the Boltzmann probability to first order:

π_i ≈ (1/N)(1 − E_i/kT)/(1 − Ē/kT) ≈ (1/N)[1 − (E_i − Ē)/kT].

Equal barriers are then harmless for occupations, up to this small correction. In the present cell E₁ is six times kT in size, far outside that regime. Even at 1273 K the correct paired fraction is 0.565. At 673 K it is 0.950, and on further cooling it tends to 1, while the equal-barrier value stays at 0.031.

Dilution is a different limit. Keep two dopants and one vacancy but enlarge the cell. Both paired fractions fall, yet their ratio

P_pair/P_equal = (N/Z) exp(−E₁/kT)

rises, because Z/N tends to 1. At 873 K it grows from 27 towards 396. The absolute error becomes small in a very dilute cell, whereas the relative error approaches the full Boltzmann factor.

Waiting longer does not help. The slowest relaxation times in the cell are 1.9 ns for equal barriers, 72 ns for the midpoint rule and 249 ns for the constant saddle. All are tiny beside the 60 s anneal, so each rule reaches its own stationary state.

**How far the numbers carry over to real films**

Doped HfO₂ films are often not cubic. The monoclinic and the ferroelectric orthorhombic phases have inequivalent oxygen sites, which are missing here; that effect has not been sized. The cell has 2 dopants among 256 cations, or 0.8 %, which is low beside the few per cent common in ferroelectric films. Dopants are then closer together. With the two dopants on adjacent cation sites and their binding energies simply added, the paired fraction rises from 0.848 to 0.994. The binding energy matters as much: making the nearest-shell binding 0.1 eV weaker or stronger gives 0.597 or 0.955. If pairing lowers the vibrational entropy by 1 k, the fraction is 0.673. An unscreened Coulomb tail beyond the second shell, with relative permittivity 25, only the nearest periodic image of each dopant counted, and its zero set at the sites farthest from the dopants, gives 0.820; summing over all images with the same choice of zero raises this by about 0.015. The choice of zero matters: if E₁ and E₂ are instead measured from infinite separation, every outer site lies a further 0.22 eV lower and the nearest-image fraction is 0.32. In each of these cases the correct fraction remains far above the random one.

Interactions between vacancies are also missing. With the same permittivity and no screening by other charges, two of them one cell edge apart repel by 0.113 eV, about 1.5kT. In a cell of twice the length with four dopants and two vacancies, adding this repulsion changes the paired fraction at 873 K by less than 0.02. Fixed dopants, by contrast, are a safe assumption: with a rough cation barrier of 4 eV, a dopant makes about 6 × 10⁻⁸ hops during the anneal, counting all 12 neighbouring cation sites. A leading-order estimate of tunnelling, with the barrier frequency set equal to ν, raises the hop rates by 1.3 % at 873 K and 7.5 % at 358 K. Applied equally to both directions of each hop, it leaves the paired fraction unchanged.

The annealed fraction should not be taken as frozen in. At 358 K, a warm operating temperature, the equilibrium paired fraction is 0.999. Starting from the annealed distribution, the cell reaches this fraction within 14 ms under the midpoint rule and within a minute under the constant saddle. A device field adds a further complication: at 1 MV/cm the doubly charged vacancy gains or loses 0.051 eV in a hop along the field, which exceeds kT at that temperature. Take the field along a lattice axis and split this energy equally between the barriers of each hop and its reverse. The steady paired fraction at 358 K is then 0.998 under the midpoint rule and still 0.999 under the constant saddle. Under the midpoint rule, however, the nearest-shell sites are no longer equally occupied: their probabilities differ by up to a factor of about five.

Calculated quantities

```
Anion spacing: 0.254 nm; cell edge: 2.032 nm
Anion sites N: 512; dopants: 2; vacancies: 1
Nearest-shell sites: 16; second-shell: 48
Binding, shells 1 and 2: 0.45, 0.20 eV
Free migration barrier: 0.70 eV; attempts: 1.0e+13 /s
Anneal: 873 K for 60 s; kT = 0.07523 eV
Boltzmann weight, shell 1 site: 396.12
Boltzmann weight, shell 2 site: 14.275
Partition sum Z: 7471.1
Free hop rate k0 per direction: 9.0979e+08 /s
Pair fraction, equal barriers: 0.03125
Pair fraction, shared saddles: 0.84832
Second-shell fraction, shared saddles: 0.09172
Outer-site fraction, shared saddles: 0.05996
KMC pair fraction, equal barriers: 0.0313
KMC pair fraction, midpoint rule: 0.8484
Outflow/inflow of pair shell at Boltzmann start: 27.75
Free-energy rise under equal barriers: 0.1688 eV
Exit barrier, equal barriers: 0.700 eV
Pair-shell visit time, equal barriers: 0.3664 ns
D, equal barriers: 5.870e-07 cm2/s; D/D0 = 1.00000
Relaxation time, equal barriers: 1.876 ns
Exit barrier, midpoint rule: 0.825 eV
Pair-shell visit time, midpoint rule: 1.9300 ns
D, midpoint rule: 6.148e-08 cm2/s; D/D0 = 0.10474
Relaxation time, midpoint rule: 71.794 ns
Exit barrier, constant saddle level: 1.150 eV
Pair-shell visit time, constant saddle level: 145.1315 ns
D, constant saddle level: 4.022e-08 cm2/s; D/D0 = 0.06853
Relaxation time, constant saddle level: 249.237 ns
KMC D/D0: equal 1.028, midpoint 0.1079
Equal barrier refitted to midpoint D: 0.8697 eV
Boltzmann pair fraction at 673 K: 0.95037
Boltzmann pair fraction at 1273 K: 0.56491
Boltzmann pair fraction at 358 K: 0.99908
Relative permittivity for estimates: 25
Pair fraction with Coulomb tail: 0.8198
Deepest Coulomb-tail site: -0.0811 eV
Vacancy-vacancy repulsion at cell edge: 0.1134 eV
Pair fraction, pair entropy lower by 1 kB: 0.6729
Pair fraction, binding 0.1 eV weaker: 0.5968
Pair fraction, binding 0.1 eV stronger: 0.9548
Pair fraction, adjacent dopants: 0.9942
Dopant hops in anneal at 4.0 eV: 4.86e-09
Tunnelling rate gain at 873 K: 1.26 %
Tunnelling rate gain at 358 K: 7.49 %
Energy drop per hop at 1 MV/cm: 0.0508 eV
Midpoint visit time at 358 K: 0.0137 s
```
